# Why Access-Resistance Noise Stops the Fall of Normalised MOSFET Noise

## Definitions and the question

Let $V_G$ and $V_D$ be the gate and drain voltages of an n-channel MOSFET, measured from its external source terminal. The threshold voltage, found by extrapolating the mobile charge in strong inversion to zero, is $V_T$, the gate capacitance per area $C$, the mobility $\mu$, and the channel length and width $L$ and $W$. Define

$$
\beta=\frac{\mu C W}{L},\qquad u=V_G-V_T-\frac{V_D}{2},\qquad r=\frac{1}{\beta u}.
$$

Here $u$ is called the overdrive, and $r$ will prove to be the channel resistance. The algebra uses $e=1$; the numerical example uses device units.

Between each terminal and the channel lies an access resistance, made up of contact, junction and extension. The source and drain parts are $R_s$ and $R_d$, with sum $R_a$ and equal mean values. Spectral densities $S$ are one-sided. The quantity of interest is the normalised drain-current noise $N=S_I/I^2$, with gate and drain voltages free of noise.

When carriers are trapped and released in the oxide, $N$ falls as the gate bias rises, because a fixed disturbance of the threshold matters less when the overdrive is large. Measured curves can nevertheless level off. The model below shows how fluctuations of the access resistance can produce this, where they take over, and why taking over is not the same as stopping the fall.

The device is in strong inversion, so $u$ is well above the thermal voltage, and in the linear regime, so $V_D\ll u$. Until stated otherwise, $\mu$, $R_a$ and the two noise sources do not depend on gate bias.

## The current at fixed drain voltage

At a point where the channel potential is $V$, the mobile charge per area is taken to have magnitude $C(V_G-V_T-V)$. This neglects the change of depletion charge along the channel (the body effect) and the finite capacitance of the inversion layer. Drift gives

$$
I\,dx=\mu W C\,(V_G-V_T-V)\,dV .
$$

Integrate from the internal source potential $V_s$ to the internal drain potential $V_d$ and divide by $L$:

$$
I=\beta(V_d-V_s)\left[V_G-V_T-\frac{V_s+V_d}{2}\right].
$$

The access resistances set $V_s=IR_s$ and $V_d=V_D-IR_d$. Therefore $V_d-V_s=V_D-IR_a$, while the mean potential is $V_D/2+I(R_s-R_d)/2$. Substitution gives

$$
I=\beta\left[u+\frac{I(R_d-R_s)}{2}\right](V_D-IR_a). \tag{1}
$$

For equal halves the term in $R_d-R_s$ vanishes. The source resistance lowers the internal gate drive, but the drain resistance lowers the internal drain potential, and the two effects on the mean channel charge cancel. Then $I=\beta u(V_D-IR_a)$; dividing by $\beta u$ and collecting the current gives

$$
I=\frac{V_D}{r+R_a}. \tag{2}
$$

The transistor acts as two resistors in series. Only the first is controlled by the gate.

## Adding the two fluctuations

Let the channel and access resistances change by small amounts $\delta r$ and $\delta R_a$. With $V_D$ fixed, differentiation of (2) gives

$$
\frac{\delta I}{I}=-\frac{\delta r+\delta R_a}{r+R_a}. \tag{3}
$$

The spectrum of a sum contains both individual spectra and a cross spectrum. The cross spectrum vanishes for independent fluctuations, so

$$
N=\frac{S_r+S_a}{(r+R_a)^2}, \tag{4}
$$

where $S_a$ is the spectral density of the total access resistance.

For the channel, let trapped charge raise the threshold by a small voltage $v$ with spectral density $S_V$, the flat-band voltage noise. The shift is treated as uniform along the channel, which is the leading order for small $V_D/u$. Since $u$ becomes $u-v$,

$$
\delta r=\frac{1}{\beta(u-v)}-\frac{1}{\beta u}\simeq\frac{v}{\beta u^2},
\qquad S_r=\frac{S_V}{\beta^2u^4}. \tag{5}
$$

Inserting this into (4) gives the central result,

$$
N=\frac{S_V/(\beta^2u^4)+S_a}{(r+R_a)^2}. \tag{6}
$$

Because $r+R_a=(1+\beta R_au)/(\beta u)$, the two parts can also be written

$$
N_{\rm ch}=\frac{S_V}{u^2(1+\beta R_au)^2},\qquad
N_a=\frac{S_a}{R_a^2}\left(\frac{\beta R_au}{1+\beta R_au}\right)^2. \tag{7}
$$

The channel part falls as $u^{-2}$ when $\beta R_au\ll1$, and as $u^{-4}$ when $\beta R_au\gg1$. In the second regime the channel is a small part of the total resistance, so its fluctuations are diluted. A quiet access resistance therefore makes the fall steeper and cannot stop it.

The access part rises. The resistance fluctuation $S_a$ has not grown, but the gate has removed resistance from the channel, leaving the access region with a larger share of the total. When nearly all the resistance lies there, $N_a$ approaches the plateau $S_a/R_a^2$.

## Crossover and minimum

The two parts share a denominator, so their ratio is simple:

$$
\frac{N_a}{N_{\rm ch}}=\frac{\beta^2S_a}{S_V}\,u^4 .
$$

Setting it to one locates the crossover,

$$
u_c=\left(\frac{S_V}{\beta^2S_a}\right)^{1/4}. \tag{8}
$$

The mean access resistance does not appear separately: it dilutes both parts equally. It matters only if changing it also changes $S_a$. If both sources have a $1/f$ spectrum, $u_c$ is independent of frequency; if their frequency exponents differ, it is not.

To find where the total stops falling, use $r$ as the variable. From (5), $S_r=Ar^4$ with $A=\beta^2S_V$. Let $r_c=1/(\beta u_c)$; equality of the parts then means $S_a=Ar_c^4$. Hence

$$
N(r)=A\,\frac{r^4+r_c^4}{(r+R_a)^2}.
$$

The derivative is

$$
\frac{dN}{dr}=A\,\frac{4r^3(r+R_a)-2(r^4+r_c^4)}{(r+R_a)^3}
=2A\,\frac{r^4+2R_ar^3-r_c^4}{(r+R_a)^3}.
$$

The minimum $r_m$ therefore obeys

$$
r_m^4+2R_ar_m^3=r_c^4. \tag{9}
$$

The left side increases steadily from zero, so there is one positive solution. For $R_a>0$ it lies below $r_c$, which means $u_m=1/(\beta r_m)$ lies above $u_c$. Dividing (9) by $r_m^4$ gives the ratio of the parts at the minimum:

$$
\frac{N_a}{N_{\rm ch}}=\frac{r_c^4}{r_m^4}=1+\frac{2R_a}{r_m}.
$$

Access noise must do more than equal channel noise before the total turns, because the channel part falls faster than the access part rises. The logarithmic slope shows the same thing:

$$
\frac{d\ln N}{d\ln r}=\frac{4r^4}{r^4+r_c^4}-\frac{2r}{r+R_a}.
$$

At $r=r_c$ the first term is 2. Since $\ln u=-\ln r+{\rm constant}$, the slope in $u$ has the opposite sign:

$$
\left.\frac{d\ln N}{d\ln u}\right|_{u_c}=-\frac{2R_a}{r_c+R_a}. \tag{10}
$$

Two limits are useful, both at fixed $S_a$. For $R_a\ll r_c$, the minimum approaches the crossover. For $R_a\gg r_c$, the cubic term in (9) dominates and $r_m\simeq(r_c^4/2R_a)^{1/3}$, so the two points separate. The curve still falls steeply at the crossover, but it is nearly flat over a wide interval around the minimum.

## A silicon transistor with a 3 nm oxide

Take a silicon device with a 3 nm SiO$_2$ gate oxide, $L=100$ nm and $W=10000$ nm, at 300 K and $V_D=0.050$ V. The mobility is 250 cm$^2$/Vs and $C=1.151$ µF/cm$^2$. Since $W/L=100$,

$$
\beta=250\times1.151\times10^{-6}\times100\ {\rm A/V^2}=28.78\ {\rm mA/V^2}.
$$

Let $R_a=30$ ohm. At 1 Hz, choose $S_V=5\times10^{-11}$ V$^2$/Hz and $S_a/R_a^2=10^{-10}$ Hz$^{-1}$, so $S_a=9\times10^{-8}$ ohm$^2$/Hz. Equation (8) gives

$$
u_c=\left[\frac{5\times10^{-11}}{(0.02878)^2(9\times10^{-8})}\right]^{1/4}{\rm V}=0.905\ {\rm V},
$$

and $r_c=38.4$ ohm. The solution of (9) is $r_m=29.0$ ohm, or $u_m=1.198$ V. With a supply of 1.8 V and a threshold of 0.4 V, the largest available overdrive is $1.8-0.4-0.025=1.375$ V. Both points are within reach.

The noise values, in units of $10^{-11}$ Hz$^{-1}$, are:

| $u$ (V) | channel | access | total |
|---|---|---|---|
| 0.300 | 35.0 | 0.42 | 35.5 |
| 0.600 | 6.03 | 1.16 | 7.19 |
| 0.905 | 1.92 | 1.92 | 3.85 |
| 1.198 | 0.84 | 2.58 | 3.43 |
| 1.375 | 0.55 | 2.95 | 3.50 |

From the crossover to the largest overdrive, the channel part falls by a factor of about 3.5, but the total falls by only 9%. At the crossover the slope is still $-2(30)/(38.4+30)=-0.877$. At the minimum, access noise is about three times channel noise, as $1+2(30)/29.0$ requires. The row at 0.300 V is the least reliable, because the charge is not yet linear in gate voltage there. A classical charge-sheet treatment at the doping assumed below gives a channel part about a quarter lower at 0.300 V and within 5% of the table at 0.600 and 0.905 V, with the crossover near 0.92 V.

The flat part of this curve is a shallow minimum, not the plateau. The total there is about one third of the plateau value $10^{-10}$ Hz$^{-1}$. The access part would reach 90% of the plateau only at $u=21.4$ V, where the nominal oxide field is 73 MV/cm. Silicon dioxide breaks down at roughly 10 MV/cm, so the plateau is a mathematical limit here. At the minimum the field is 5.12 MV/cm, of which about 1.1 MV/cm comes from depletion charge at an assumed channel doping of $5\times10^{17}$ cm$^{-3}$; at the largest overdrive it is 5.71 MV/cm. These fields are below rough breakdown, but oxide lifetime still matters.

The addition of spectra was tested at $u_c$ by feeding synthetic $1/f$ series, with the densities above, through the nonlinear current equation. Independent series for the threshold and the two access halves gave 1.002 times the noise predicted by (6). One common series driving all three gave 1.987 times that value. The second result is expected: two equal amplitudes $a$ that add in phase give $(2a)^2=4a^2$, whereas independent ones give $2a^2$. Independence is thus a physical assumption with a visible consequence.

## Separate source and drain fluctuations

Equation (3) treats the access resistance as one element. Its halves actually fluctuate separately, and the cancellation in (1) then fails slightly. Let $R_s$ and $R_d$ change by $\rho_s$ and $\rho_d$ about equal means, and let $V_{\rm ch}=V_D-IR_a$ be the voltage across the channel. To first order, (1) gives

$$
\delta I=\frac{\beta I(\rho_d-\rho_s)}{2}V_{\rm ch}
-\beta u\left[I(\rho_s+\rho_d)+R_a\delta I\right].
$$

Divide by $\beta uI$, move the last term to the left, and write $\epsilon=V_{\rm ch}/(2u)$:

$$
(r+R_a)\frac{\delta I}{I}=-(1+\epsilon)\rho_s-(1-\epsilon)\rho_d .
$$

A source fluctuation counts slightly more because it also changes the internal gate drive. If the halves are independent and each has spectral density $S_a/2$, the access term is multiplied by

$$
\frac{(1+\epsilon)^2+(1-\epsilon)^2}{2}=1+\epsilon^2 .
$$

At the crossover $\epsilon^2=2.4\times10^{-4}$, or about $3.4\times10^{-4}$ if the body effect at the assumed doping is kept; either is negligible.

## Two changes of mobility with different consequences

A stronger gate field presses carriers against the interface and reduces their mobility. Model this by replacing $\mu$ with $\mu/(1+\theta u)$, keeping $\beta$ defined with the original $\mu$. The channel resistance becomes

$$
\frac{1+\theta u}{\beta u}=\frac{1}{\beta u}+\frac{\theta}{\beta}.
$$

The added term is constant, so a threshold shift does not change it. It behaves as a quiet series resistance. The resistance fluctuations in (5), and hence $u_c$, are unchanged; in (9), $R_a$ is replaced by $R_a+\theta/\beta$. For $\theta=0.3$ V$^{-1}$ the addition is 10.4 ohm. The crossover stays at 0.905 V, while the minimum moves from 1.198 to 1.278 V. Here 250 cm$^2$/Vs is read as the low-field mobility; if it were instead the value at $u=0.905$ V, $\beta$ would be larger and the crossover would lie at 0.80 V. The result also depends on the linear form $1+\theta u$. If the mobility falls faster than that, as it can in silicon at high gate fields, the added resistance rises with $u$. It then partly offsets the effect of a threshold shift and lowers the crossover. The shift is not small. Take the common empirical electron mobility $540/[1+(E/0.9)^{1.85}]$ cm$^2$/Vs, where $E$ in MV/cm is the field in the silicon due to the depletion charge plus half the inversion charge. It runs from about 390 cm$^2$/Vs at $u=0.3$ V to about 210 cm$^2$/Vs at 1.375 V, and it puts the crossover near 0.64 V and the minimum near 1.07 V.

Trapped charge can also change the mobility directly by scattering carriers. Suppose that capturing an electron makes a neutral trap charged. A threshold shift $v$ corresponds to trapped charge $Cv$ per area, which adds $\alpha_sCv$ to $1/\mu$. With $\Omega=\alpha_s\mu C$, this replaces $\beta$ by $\beta/(1+\Omega v)$, and

$$
\delta r\simeq\frac{1}{\beta u}\left(\frac1u+\Omega\right)v .
$$

The captured electron removes carriers and slows the rest, so the two effects add. The channel noise gains a factor $(1+\Omega u)^2$:

$$
N_{\rm ch}=S_V\,\frac{(1/u+\Omega)^2}{(1+\beta R_au)^2}. \tag{11}
$$

If $R_a=0$, this levels off at $\Omega^2S_V$ without any access noise. If $R_a>0$ but is quiet, the numerator decreases and the denominator increases, so the channel noise keeps falling. The fall is slow only if $\Omega\gg\beta R_a$, and then only in the range $1/\Omega\ll u\ll1/(\beta R_a)$.

Let $u_0$ be the crossover from (8). Equality of the parts now requires $u^4=u_0^4(1+\Omega u)^2$. The positive square root gives $u^2=u_0^2(1+\Omega u)$, whose positive solution is

$$
u_c=\frac{\Omega u_0^2}{2}+\sqrt{\left(\frac{\Omega u_0^2}{2}\right)^2+u_0^2}. \tag{12}
$$

For $\alpha_s=10^3$ Vs/C, $\Omega=0.288$ V$^{-1}$ and the crossover moves to 1.030 V. For $10^4$ Vs/C, $\Omega=2.878$ V$^{-1}$ and it moves to 2.664 V, beyond the available bias. The total then falls from $2.69\times10^{-10}$ to $1.65\times10^{-10}$ Hz$^{-1}$ between 0.905 and 1.375 V. Access noise supplies only 7% of the total at the first bias and 18% at the second, so most of the noise in that device comes from the channel. Over this interval the channel part falls to 54% of its first value, whereas without trap scattering it would fall to 29%.

A slowed fall alone therefore does not identify the source. Since (2) gives $r+R_a=V_D/I$, multiplying $N$ by $(V_D/I)^2$ removes the dilution and leaves the noise of the total resistance. Access noise gives this quantity a constant floor $S_a$. Trap scattering gives a contribution that still falls, as $u^{-2}$ at large $u$. In this form the distinction requires that $S_V$, $S_a$ and $\Omega$ do not vary with gate bias and that velocity saturation is negligible. Any gate-field reduction of the mobility must also follow the linear law above and add to the inverse mobility independently of the trapped charge.

## How the model compares with a real device

The dimensions, mobility and access resistance are rough values for a short silicon transistor with a thin SiO$_2$ gate oxide. The access noise is the least certain input. Its value is an assumption, not derived from a model of the contacts, junctions or extensions. Reducing $S_a$ a hundredfold would multiply $u_c$ by $100^{1/4}\simeq3.2$ and put the crossover out of reach. A constant access resistance 20% lower, at fixed relative noise, moves the crossover to 1.012 V and the minimum to 1.310 V. Real access resistance can also fall as the gate bias rises. The position of the minimum then depends on how fast it falls, and (9) no longer applies.

Other corrections also raise the crossover:

- Velocity saturation, with a rough limiting velocity $v_m=10^7$ cm/s and the mobility divided by $1+\mu V_{\rm ch}/(Lv_m)$, moves it to 0.968 V. The law often used for electrons in silicon, with divisor $\{1+[\mu V_{\rm ch}/(Lv_m)]^2\}^{1/2}$, gives only 0.908 V.
- Placing the inversion charge 1 nm below the interface lowers $C$ and gives 0.954 V at fixed $S_V$.
- At 400 K, with $S_V\propto T$, $\mu\propto T^{-1.5}$ and access properties held fixed, (8) gives $u_c\propto(T\,T^3)^{1/4}=T$. The crossover is 1.207 V, and the minimum, 1.553 V, is no longer available, even though the threshold falls by roughly 0.07 V. This rests on the exponent: a mobility falling only as $T^{-0.5}$ would leave the minimum near 1.38 V, within reach.

These changes were made one at a time. At 300 K the first velocity law, the charge centroid and the 20% lower access resistance together move the minimum to about 1.43 V, outside the working range. The steep fall of mobility with gate field described above works the other way and shifts the crossover more than any one of these three; with it included as well, the minimum returns to about 1.30 V. Whether a given device shows the minimum depends on this balance.

Channel length matters for a related reason. At fixed width, oxide and access properties, $\beta\propto1/L$. If independent traps are spread uniformly over the gate area, $S_V\propto1/L$ as well, so $u_c\propto L^{1/4}$. A 1000 nm channel has its crossover at 1.609 V, above the available 1.375 V. Under these conditions the shorter device shows access noise first.

Two other currents are small here. A rough estimate of tunnelling through the oxide gives about $10^{-13}$ A at the minimum, uncertain by up to two orders of magnitude either way through the barrier mass and height, against a drain current of 0.847 mA. Thermal noise has current spectrum $4k_BT/(r+R_a)$; division by $I^2$ gives $4k_BT(r+R_a)/V_D^2=3.9\times10^{-16}$ Hz$^{-1}$. A $1/f$ spectrum would fall to this level near $9\times10^4$ Hz.

The smooth spectrum itself needs care. The assumed flat-band noise corresponds to $\sqrt{S_V}\,CWL/e=0.51$ electrons per $\sqrt{\rm Hz}$ at 1 Hz. With so little charge fluctuating, a single device may show discrete current steps from individual traps. The $1/f$ densities used here are then best read as means over many nominally identical devices, and the crossover of any one device can differ. The remaining values are in the numerical output.

## Calculated quantities

```
Oxide, length, width: 3, 100, 10000 nm
Temperature: 300 K; drain voltage: 0.050 V
Mobility: 250 cm2/Vs
Supply, threshold: 1.8, 0.4 V; max u: 1.375 V
Oxide capacitance: 1.151 uF/cm2; beta: 28.78 mA/V2
Access resistance: 30.0 ohm; beta*Ra: 0.863 1/V
Flat-band noise at 1 Hz: 5.00e-11 V2/Hz
Relative access noise, also plateau: 1.00e-10 1/Hz
Access resistance noise: 9.00e-08 ohm2/Hz
u (V): channel, access, total noise (1/Hz)
  0.300: 3.50e-10, 4.23e-12, 3.55e-10
  0.600: 6.03e-11, 1.16e-11, 7.19e-11
  0.905: 1.92e-11, 1.92e-11, 3.85e-11
  1.198: 8.42e-12, 2.58e-11, 3.43e-11
  1.375: 5.53e-12, 2.95e-11, 3.50e-11
Crossover u: 0.905 V; channel resistance: 38.4 ohm
Log slope at crossover: -0.877; solver: -0.877
Minimum u: 1.198 V; channel resistance: 29.0 ohm
Minimum from current solver: 1.198 V
Time-series noise / formula, independent: 1.002
Time-series noise / formula, common driver: 1.987
Access part at 90% of plateau: u = 21.4 V
Nominal oxide field there: 73 MV/cm
Oxide field at crossover, minimum, max u: 4.15, 5.12, 5.71 MV/cm
Split-access correction at crossover: 2.4e-04
Mobility-reduction coefficient: 0.3 1/V; quiet resistance: 10.4 ohm
Trap-scattering Omega, weak and strong: 0.288, 2.878 1/V
Variation: crossover u, minimum u (V)
  mobility reduction: 0.905, 1.278
  velocity saturation: 0.968, 1.242
  1 nm inversion centroid: 0.954, 1.249
  access resistance down 20%: 1.012, 1.310
  400 K, mobility as T^-1.5: 1.207, 1.553
  trap scattering 1e3 Vs/C: 1.030, 1.378
  trap scattering 1e4 Vs/C: 2.664, 5.761
  channel length 1000 nm: 1.609, 1.717
Strong scattering, total at base crossover and max u: 2.69e-10, 1.65e-10 1/Hz
Drain current at minimum: 0.847 mA
Tunnelling probability: 1.5e-13; gate current: 9.8e-14 A
Thermal relative noise at minimum: 3.9e-16 1/Hz
1/f and thermal noise equal near: 8.8e+04 Hz
Equivalent electron noise at 1 Hz: 0.51 electrons/sqrt(Hz)
Access carriers: 1.0e+07; noise times carriers: 1.0e-03
```
